# A small Richardson constant without a small contact area: a numerical check

```python
# Result under test: for parallel patches with a Gaussian barrier distribution,
# the tangent to ln(J0/T^2) versus x = 1/(kT), drawn at T0, has the intercept ln(A_app), with
#     A_app = A_true * exp(-spread^2 / (2 k^2 T0^2)),
# although the whole area is in contact.
# J0: saturation current density; A_true: Richardson constant of every patch;
# mean_barrier, spread: mean and standard deviation of the barriers (eV).
# log_flux(x) is ln(J0/(A_true T^2)), found by quadrature over the patches.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import minimize_scalar
from scipy.stats import norm

k = const.k / const.e                  # eV/K
q = const.e
T0 = 300.0                             # K
x0 = 1 / (k * T0)                      # 1/eV
mean_barrier = 0.80                    # eV
spread = 0.070                         # eV
A_true = 110.0                         # A/(cm^2 K^2)
doping = 1e22                          # 1/m^3
permittivity = 11.7 * const.epsilon_0  # F/m
tunnel_mass = 0.26 * const.m_e         # kg, rough
dos_mass = 1.08 * const.m_e            # kg, rough
contact_mm2 = 1.0
patch_um2 = 1.0


def log_flux(x, mean=mean_barrier, width=spread, cut=12.0, patch_factor=None):
    z = np.linspace(-cut, 8.0, 4001)
    barrier = mean + width * z
    weight = np.exp(-z**2 / 2)
    flux = weight * np.exp(-barrier * x)
    if patch_factor is not None:
        flux = flux * patch_factor(barrier, x)
    return np.log(simpson(flux, x=z) / simpson(weight, x=z))


def tangent(function, h=0.02):
    slope = (function(x0 + h) - function(x0 - h)) / (2 * h)
    return slope, function(x0) - slope * x0


# Tangent from quadrature against the derived formulas
s = spread * x0
slope, intercept = tangent(log_flux)
suppression = np.exp(-intercept)
formula_suppression = np.exp(s**2 / 2)
slope_barrier = -slope
single_T_barrier = -log_flux(x0) / x0
assert abs(suppression / formula_suppression - 1) < 1e-5
assert abs(slope_barrier - (mean_barrier - spread**2 * x0)) < 1e-7
assert abs(single_T_barrier - (mean_barrier - spread**2 * x0 / 2)) < 1e-8
assert 35 < suppression < 45
J0 = A_true * T0**2 * np.exp(log_flux(x0))

# Where the current flows
half_area = norm.cdf(-s)
z_low = np.linspace(-12, -s, 4001)
z_all = np.linspace(-12, 8, 4001)
current_low = simpson(np.exp(-z_low**2 / 2 - s * z_low), x=z_low)
current_all = simpson(np.exp(-z_all**2 / 2 - s * z_all), x=z_all)
assert abs(current_low / current_all - 0.5) < 1e-6

# Relative-entropy law, tested on a non-Gaussian (cut-off) distribution
cut3 = np.exp(-tangent(lambda x: log_flux(x, cut=3.0))[1])
cut4 = np.exp(-tangent(lambda x: log_flux(x, cut=4.0))[1])
z = np.linspace(-3, 8, 4001)
area_density = np.exp(-z**2 / 2)
area_density /= simpson(area_density, x=z)
current_density = area_density * np.exp(-s * z)
current_density /= simpson(current_density, x=z)
entropy = simpson(current_density * np.log(current_density / area_density), x=z)
assert abs(np.log(cut3) - entropy) < 1e-4

# Departure from the tangent at 200 K, and recovery by a quadratic fit
x200 = 1 / (k * 200.0)
excess200 = np.exp(log_flux(x200) - (intercept + slope * x200))
assert abs(excess200 / np.exp(spread**2 * (x200 - x0)**2 / 2) - 1) < 1e-4
x_fit = 1 / (k * np.linspace(200, 350, 16))
quadratic = np.polyfit(x_fit, [log_flux(x) for x in x_fit], 2)
A_recovered = A_true * np.exp(quadratic[2])
spread_recovered = np.sqrt(2 * quadratic[0])
assert abs(A_recovered / A_true - 1) < 1e-4
assert abs(spread_recovered / spread - 1) < 1e-4


def line_fit(T_low, T_high):
    x = 1 / (k * np.linspace(T_low, T_high, 11))
    return np.exp(-np.polyfit(x, [log_flux(v) for v in x], 1)[1])


fit_centred = line_fit(250, 350)
fit_cold = line_fit(200, 300)
assert fit_cold > suppression

# Temperature drift of the mean and of the spread
mean_drift = 1e-4                      # eV/K, fall of the mean barrier
spread_drift = 1e-5                    # eV/K, rise of the spread


def drifting_mean(x):
    return log_flux(x, mean=mean_barrier - mean_drift * (1 / (k * x) - T0))


def drifting_spread(x):
    return log_flux(x, width=spread + spread_drift * (1 / (k * x) - T0))


with_mean_drift = np.exp(-tangent(drifting_mean)[1])
with_spread_drift = np.exp(-tangent(drifting_spread)[1])
assert abs(suppression / with_mean_drift / np.exp(mean_drift / k) - 1) < 1e-4
drift_quadratic = np.polyfit(x_fit, [drifting_mean(x) for x in x_fit], 2)
assert abs(drift_quadratic[0] / quadratic[0] - 1) < 1e-4
cancelling_drift = k * np.log(suppression)


# Electrostatics of the patches
def fermi_depth(x):
    T = 1 / (k * x)
    states = 2 * (2 * np.pi * dos_mass * const.k * T / const.h**2)**1.5
    return k * T * np.log(states / doping)


def bending(barrier, x):
    return np.maximum(barrier - fermi_depth(x), 0.02)


def field(psi):
    return np.sqrt(2 * q * doping * psi / permittivity)


def image_lowering(psi):
    return np.sqrt(q * field(psi) / (4 * np.pi * permittivity))


psi_dom = float(bending(slope_barrier, x0))
F_dom = field(psi_dom)
top = minimize_scalar(
    lambda d: F_dom * d * 1e-9 + q / (16 * np.pi * permittivity * d * 1e-9),
    bounds=(0.1, 100), method="bounded")
assert abs(top.fun / image_lowering(psi_dom) - 1) < 1e-5
with_image = np.exp(-tangent(lambda x: log_flux(
    x, patch_factor=lambda b, y: np.exp(image_lowering(bending(b, y)) * y)))[1])

# Semiclassical tunnelling through the parabolic depletion barrier with a sharp
# top and full transmission above it; rounding of the top by the image force,
# left out here, brings the current factor much closer to 1.
# r^2 is the depth below the barrier top divided by the band bending
E00 = const.hbar / 2 * np.sqrt(doping / (tunnel_mass * permittivity))  # eV


def action(psi, r):
    return psi / E00 * (r - (1 - r**2) * np.arctanh(r))


def action_quadrature(psi, r):
    width = np.sqrt(2 * permittivity * psi / (q * doping))
    energy = psi * (1 - r**2)
    end = 1 - np.sqrt(1 - r**2)
    value = quad(lambda t: np.sqrt(max(psi * (1 - t)**2 - energy, 0)), 0, end)[0]
    return 2 * width * np.sqrt(2 * tunnel_mass * q) / const.hbar * value


assert abs(action_quadrature(0.4, 0.5) / action(0.4, 0.5) - 1) < 1e-5
nodes, node_weights = np.polynomial.legendre.leggauss(100)
r_nodes, r_weights = (nodes + 1) / 2, node_weights / 2


def tunnel_factor(barrier, x):
    psi = np.atleast_1d(bending(barrier, x))[:, None]
    terms = np.exp(psi * r_nodes**2 * x - action(psi, r_nodes))
    return 1 + (terms * 2 * psi * r_nodes * x) @ r_weights


tunnel_dom = tunnel_factor(slope_barrier, x0)[0]
with_tunnel = np.exp(-tangent(
    lambda x: log_flux(x, patch_factor=tunnel_factor))[1])
assert abs(np.log(with_image / suppression)) < 0.3
assert abs(np.log(with_tunnel / suppression)) < 0.3
depletion_um = 1e6 * np.sqrt(
    2 * permittivity * bending(mean_barrier, x0) / (q * doping))


# Area and barrier read from 1/C^2 under reverse bias, all patches in parallel;
# the carrier-tail term kT/q, left out here, would lower the intercept by about
# 26 meV and leave the area unchanged
def inverse_C2(bias):
    zc = np.linspace(-8, 8, 2001)
    psi = mean_barrier + spread * zc - fermi_depth(x0) + bias
    return 1 / simpson(norm.pdf(zc) / np.sqrt(psi), x=zc)**2


c_slope = (inverse_C2(5.0) - inverse_C2(1.0)) / 4.0
area_from_C = 1 / np.sqrt(c_slope)
barrier_from_C = inverse_C2(1.0) / c_slope - 1.0 + fermi_depth(x0)
assert abs(area_from_C - 1) < 0.01
assert abs(barrier_from_C - mean_barrier) < 0.02

# Finite contacts: independent random barriers on a finite number of patches
rng = np.random.default_rng(7)
patches = int(round(contact_mm2 * 1e6 / patch_um2))
contacts = 60
s200 = spread * x200
mean_flux, sampled, sampled_excess = [], [], []
for _ in range(contacts):
    deviate = rng.standard_normal(patches)
    flux = np.exp(-s * deviate)
    average = flux.mean()
    centre = (deviate @ flux) / flux.sum()
    cold = np.exp(-s200 * deviate).mean()
    mean_flux.append(average)
    sampled.append(np.exp(-np.log(average) - s * centre))
    sampled_excess.append(cold / (average * np.exp(-(s200 - s) * centre)))
# Sampling error of the averaged flux is about half a percent
assert abs(np.mean(mean_flux) / formula_suppression - 1) < 0.03
# Single-contact intercepts scatter by tens of percent and are slightly biased
assert abs(np.median(sampled) / formula_suppression - 1) < 0.3
assert min(sampled_excess) > 1
low, middle, high = np.percentile(sampled, [10, 50, 90])

print(f"Temperature of tangent: {T0:.0f} K")
print(f"Thermal energy kT: {1000 / x0:.3f} meV")
print(f"Mean barrier: {mean_barrier:.2f} eV")
print(f"Barrier spread: {1000 * spread:.0f} meV")
print(f"True Richardson constant: {A_true:.0f} A/(cm^2 K^2)")
print(f"Spread / kT: {s:.4f}")
print(f"Half its square (log suppression): {s**2 / 2:.4f}")
print(f"Suppression, formula: {formula_suppression:.2f}")
print(f"Suppression, tangent from quadrature: {suppression:.2f}")
print(f"Apparent Richardson constant: {A_true / suppression:.3f} A/(cm^2 K^2)")
print(f"Barrier from tangent slope: {slope_barrier:.4f} eV")
print(f"Barrier from J0 with known A: {single_T_barrier:.4f} eV")
print(f"Saturation current density: {J0:.3e} A/cm^2")
print(f"Nominal contact area: {contact_mm2:.1f} mm^2")
print(f"Area wrongly inferred: {contact_mm2 / suppression:.4f} mm^2")
print(f"Area share carrying half the current: {100 * half_area:.3f} %")
print(f"J0 at 200 K / tangent line: {excess200:.3f}")
print(f"Quadratic fit 200-350 K, A: {A_recovered:.2f} A/(cm^2 K^2)")
print(f"Quadratic fit 200-350 K, spread: {1000 * spread_recovered:.2f} meV")
print(f"Area share from 1/C^2 slope, 1-5 V: {area_from_C:.4f}")
print(f"Barrier from 1/C^2 intercept: {barrier_from_C:.4f} eV")
print(f"Suppression, line fit 250-350 K: {fit_centred:.1f}")
print(f"Suppression, line fit 200-300 K: {fit_cold:.1f}")
print(f"Assumed fall of mean barrier: {1000 * mean_drift:.2f} meV/K")
print(f"Suppression with that fall: {with_mean_drift:.2f}")
print(f"Fall that cancels suppression: {1000 * cancelling_drift:.3f} meV/K")
print(f"Assumed rise of spread: {1000 * spread_drift:.3f} meV/K")
print(f"Suppression with that rise: {with_spread_drift:.2f}")
print(f"Suppression, tail cut at 3 spreads: {cut3:.2f}")
print(f"Suppression, tail cut at 4 spreads: {cut4:.2f}")
print(f"Relative entropy, tail cut at 3 spreads: {entropy:.4f}")
print(f"Patch area: {patch_um2:.1f} um^2")
print(f"Patches per contact: {patches:d}")
print(f"Simulated contacts: {contacts:d}")
print(f"Simulated suppression, median: {middle:.1f}")
print(f"Simulated suppression, 10th percentile: {low:.1f}")
print(f"Simulated suppression, 90th percentile: {high:.1f}")
print(f"Simulated J0 / tangent at 200 K, median: {np.median(sampled_excess):.2f}")
print(f"Doping: {doping / 1e6:.1e} cm^-3")
print(f"Relative permittivity: {permittivity / const.epsilon_0:.1f}")
print(f"Tunnelling mass: {tunnel_mass / const.m_e:.2f} electron masses")
print(f"Density-of-states mass: {dos_mass / const.m_e:.2f} electron masses")
print(f"Depletion width at mean barrier: {depletion_um:.3f} um")
print(f"Band bending at dominant barrier: {psi_dom:.3f} eV")
print(f"Peak field at dominant barrier: {F_dom / 1e8:.4f} MV/cm")
print(f"Image lowering there: {1000 * image_lowering(psi_dom):.1f} meV")
print(f"Suppression with image lowering: {with_image:.2f}")
print(f"Tunnelling energy E00: {1000 * E00:.3f} meV")
print(f"Tunnelling current factor there, sharp top: {tunnel_dom:.3f}")
print(f"Suppression with tunnelling: {with_tunnel:.2f}")
print("verified")
```

Output:

```
Temperature of tangent: 300 K
Thermal energy kT: 25.852 meV
Mean barrier: 0.80 eV
Barrier spread: 70 meV
True Richardson constant: 110 A/(cm^2 K^2)
Spread / kT: 2.7077
Half its square (log suppression): 3.6659
Suppression, formula: 39.09
Suppression, tangent from quadrature: 39.09
Apparent Richardson constant: 2.814 A/(cm^2 K^2)
Barrier from tangent slope: 0.6105 eV
Barrier from J0 with known A: 0.7052 eV
Saturation current density: 1.407e-05 A/cm^2
Nominal contact area: 1.0 mm^2
Area wrongly inferred: 0.0256 mm^2
Area share carrying half the current: 0.339 %
J0 at 200 K / tangent line: 2.500
Quadratic fit 200-350 K, A: 110.00 A/(cm^2 K^2)
Quadratic fit 200-350 K, spread: 70.00 meV
Area share from 1/C^2 slope, 1-5 V: 0.9998
Barrier from 1/C^2 intercept: 0.7970 eV
Suppression, line fit 250-350 K: 45.0
Suppression, line fit 200-300 K: 263.9
Assumed fall of mean barrier: 0.10 meV/K
Suppression with that fall: 12.25
Fall that cancels suppression: 0.316 meV/K
Assumed rise of spread: 0.010 meV/K
Suppression with that rise: 28.55
Suppression, tail cut at 3 spreads: 11.79
Suppression, tail cut at 4 spreads: 25.78
Relative entropy, tail cut at 3 spreads: 2.4676
Patch area: 1.0 um^2
Patches per contact: 1000000
Simulated contacts: 60
Simulated suppression, median: 37.2
Simulated suppression, 10th percentile: 33.9
Simulated suppression, 90th percentile: 42.7
Simulated J0 / tangent at 200 K, median: 2.22
Doping: 1.0e+16 cm^-3
Relative permittivity: 11.7
Tunnelling mass: 0.26 electron masses
Density-of-states mass: 1.08 electron masses
Depletion width at mean barrier: 0.277 um
Band bending at dominant barrier: 0.405 eV
Peak field at dominant barrier: 0.0354 MV/cm
Image lowering there: 20.9 meV
Suppression with image lowering: 40.21
Tunnelling energy E00: 1.065 meV
Tunnelling current factor there, sharp top: 1.466
Suppression with tunnelling: 41.22
verified
```
